\section*{Spin-Wave Threshold of a Circular Nanocontact by Bessel–Hankel Matching}

\section{A current that hardly notices the contact area}

Take a thin magnetic film magnetized along its normal, and drive it through a circular contact by a current whose spin polarization also lies along the normal. In the model example treated below, a contact of radius $R=10$ nm starts to oscillate at 3.62 mA, and one of radius 40 nm at 4.16 mA, with field and film held fixed. The area has grown sixteenfold and the current by 15\%. (These numbers leave out the nonlocal dipolar field; the last section shows that it raises the increase to 37\%.) The emitted spin wave has also adapted to the contact: its wavenumber $k$ satisfies $kR=1.21$ in the first case and $kR=1.29$ in the second.

Both facts follow from one boundary-value problem. Once frequency is measured from that of uniform precession, its smallest version, without damping, contains no length except $R$, so its answers, in suitable units, must be pure numbers. We solve that version first and then add damping.

\section{The linear equation}

Let $\mathbf m$ be the unit magnetization and $z$ the film normal. We use SI units, local exchange of stiffness $A$, saturation magnetization $M_s$, and the demagnetizing field $-M_s m_z\hat z$ of a very thin film. The equation of motion is
\begin{equation}
\partial_t\mathbf m=-\gamma\,\mathbf m\times\mathbf B+\alpha\,\mathbf m\times\partial_t\mathbf m+s\,\mathbf m\times(\mathbf m\times\hat z),
\end{equation}
\begin{equation}
\mathbf B=\mu_0(H-M_sm_z)\hat z+\frac{2A}{M_s}\nabla^2\mathbf m .
\end{equation}
Here $\gamma>0$, $\alpha$ is the Gilbert damping, and the torque rate $s$ is a positive constant for $r<R$ and zero outside. Define
\begin{equation}
\omega_0=\gamma\mu_0(H-M_s)>0,\qquad D=\frac{2\gamma A}{M_s},\qquad L=\omega_0-D\nabla^2 .
\end{equation}

Near $\mathbf m=\hat z$ we keep first order in $m_x,m_y$. Then $\mathbf m\times\hat z=(m_y,-m_x,0)$, and $\hat z\times\mathbf v=(-v_y,v_x,0)$ for any vector $\mathbf v$. The last torque is $\mathbf m\,m_z-\hat z$, whose in-plane part is $(m_x,m_y)$: positive $s$ pushes the magnetization away from the normal. Hence
\begin{align}
\partial_tm_x&=-Lm_y-\alpha\,\partial_tm_y+s\,m_x,\\
\partial_tm_y&=\phantom{-}Lm_x+\alpha\,\partial_tm_x+s\,m_y .
\end{align}
Subtract $i$ times the second line from the first and set $\psi=m_x-im_y$. Since $-Lm_y-iLm_x=-iL\psi$, and the damping terms combine in the same way,
\begin{equation}
(1+i\alpha)\,\partial_t\psi=-iL\psi+s\psi .
\end{equation}
For $\psi\propto e^{-i\omega t}$, multiplication by $i$ gives
\begin{equation}
\omega(1+i\alpha)\psi=(\omega_0-D\nabla^2+is)\psi .
\end{equation}
A mode grows if $\operatorname{Im}\omega>0$, so the threshold is the torque at which $\omega$ becomes real.

Measure $r$ in units of $R$ and rates in units of $D/R^2$:
\begin{equation}
S=\frac{sR^2}{D},\qquad P=\frac{[\omega(1+i\alpha)-\omega_0]R^2}{D},\qquad Q=P-iS .
\end{equation}
The equation becomes $\nabla^2\psi+Q\psi=0$ inside and $\nabla^2\psi+P\psi=0$ outside. At threshold
\begin{equation}
P=X+ia,\qquad X=\frac{(\omega-\omega_0)R^2}{D},\qquad a=\frac{\alpha\omega R^2}{D}.
\end{equation}

\section{The smallest case: no damping}

Set $a=0$ and look for a circularly symmetric mode. Write $q=\sqrt Q$ and $p=\sqrt P$. Inside, the solution that stays finite at the centre is $J_0(qr)$. Outside we need a wave that carries energy away. At large distance $H_0^{(1)}(pr)\simeq\sqrt{2/(\pi pr)}\,e^{i(pr-\pi/4)}$, which together with $e^{-i\omega t}$ travels outward. From here on $H_n$ means $H_n^{(1)}$.

The torque jumps at $r=1$ but stays finite. Integrating the equation across a vanishingly thin ring there shows that $\psi'$ has no jump, and $\psi$ is continuous too. It is therefore enough to match $\Lambda=-\psi'(1)/\psi(1)$, in which the amplitudes cancel. With $J_0'=-J_1$ and $H_0'=-H_1$,
\begin{equation}
\Lambda=\frac{qJ_1(q)}{J_0(q)}=\frac{pH_1(p)}{H_0(p)} .
\label{match}
\end{equation}
This is one complex equation, hence two real ones, for the two real unknowns $X$ and $S$. A root finder started at $X=1.4$, $S=1.9$ gives
\begin{equation}
X_0=1.42762,\qquad S_0=1.86286,\qquad kR=\sqrt{X_0}=1.195 .
\end{equation}
This is the wavenumber near $1.2/R$.

The inside half can be checked by hand. With rounded values,
\begin{align}
Q&=1.4276-1.8629i, & Q^2&=-1.432-5.319i,\\
Q^3&=-11.95-4.93i, & Q^4&=-26.2+15.2i .
\end{align}
The power series of the Bessel functions give
\begin{align}
J_0(q)&=1-\frac Q4+\frac{Q^2}{64}-\frac{Q^3}{2304}+\frac{Q^4}{147456}-\dots\nonumber\\
&\simeq0.626+0.385i,\\
qJ_1(q)&=\frac Q2-\frac{Q^2}{16}+\frac{Q^3}{384}-\frac{Q^4}{18432}+\dots\nonumber\\
&\simeq0.774-0.613i .
\end{align}
Their quotient is $0.460-1.262i$. The Hankel side, evaluated at $p=1.19483$, is $0.46014-1.26203i$, so the two sides meet.

\subsection{What the current pays for}

Multiply the radial equation by $r\psi^*$ and take the imaginary part. Because $r|\psi'|^2$ is real, $\operatorname{Im}[\psi^*(r\psi')']=(r\operatorname{Im}\psi^*\psi')'$, and
\begin{equation}
\frac{d}{dr}\bigl(r\operatorname{Im}\psi^*\psi'\bigr)=(S\theta-\operatorname{Im}P)\,r|\psi|^2,
\label{flux}
\end{equation}
where $\theta=1$ inside the contact and 0 outside. Let $\operatorname{Im}P=0$, normalize $\psi(1)=1$, and integrate from 0 to 1:
\begin{equation}
S_0\int_0^1|\psi|^2r\,dr=-\operatorname{Im}\Lambda=\frac{2}{\pi|H_0(p)|^2}.
\end{equation}
The last step writes $H_n=J_n+iY_n$ and uses the Wronskian $J_1Y_0-J_0Y_1=2/(\pi p)$. Quadrature of the left side and evaluation of the right side both give 1.262. Even a film without damping has a finite threshold, because the torque must replace what the wave carries away.

\subsection{Is this the first mode to grow?}

A root of the matching equation might belong to a mode that is preceded by another. For an undamped growing mode $\operatorname{Im}P>0$, so $\psi$ decays at infinity and the flux in (\ref{flux}) vanishes there. Integrating over the whole plane gives
\begin{equation}
\operatorname{Im}P=S\,\frac{\int_0^1|\psi|^2r\,dr}{\int_0^\infty|\psi|^2r\,dr}<S .
\end{equation}
The real part of the same integral makes $\operatorname{Re}P$ equal to the integral of $|\nabla\psi|^2$ divided by that of $|\psi|^2$, which is positive. Growing modes thus lie in the strip $\operatorname{Re}P>0$, $0<\operatorname{Im}P<S$.

For angular dependence $e^{il\phi}$ the matching function is
\begin{equation}
G_l=\left(\frac pq\right)^{l}\bigl[qJ_l'(q)H_l(p)-pH_l'(p)J_l(q)\bigr].
\end{equation}
The prefactor removes the singular powers at $p=0$ and the trivial zeros at $q=0$. By the argument principle, the phase of $G_l$ accumulated around a closed path, divided by $2\pi$, counts the zeros inside. The path enclosed $0<\operatorname{Re}P<100$ and $10^{-4}<\operatorname{Im}P<1.1S$. For $l=0$ to 5 there is no zero at $S=0.98S_0$. At $1.02S_0$ there is one for $l=0$ and none for the others. Negative $l$ gives the same radial problem as positive $l$. The count does not cover $|l|>5$ or $\operatorname{Re}P>100$. It was made only at these two torques, so it does not by itself exclude a mode that grows and dies out again at lower torque.

\section{Adding damping}

With $a>0$ the matching equation keeps its form, but $p^2=X+ia$. We take the root with $\operatorname{Im}p>0$, so that the outgoing wave decays. The sign of $q$ is immaterial, since $J_0(q)$ and $qJ_1(q)$ are even. The radiated wavenumber is $k=\operatorname{Re}p/R$.

For small $a$ the shift follows from differentiating the matching equation. From $(qJ_1)'=qJ_0$ and $J_0'=-J_1$,
\begin{equation}
\frac{d}{dq}\frac{qJ_1}{J_0}=q+\frac{qJ_1^2}{J_0^2}=q+\frac{\Lambda^2}{q},
\qquad
\frac{d\Lambda}{dQ}=\frac1{2q}\frac{d\Lambda}{dq}=\frac12\left(1+\frac{\Lambda^2}{Q}\right).
\end{equation}
The Hankel functions obey the same recurrences, so the outside derivative is $\frac12(1+\Lambda^2/P)$. Following the mode as $S$ changes, with $dQ=dP-i\,dS$, we equate the changes on both sides:
\begin{equation}
\left(1+\frac{\Lambda^2}{Q}\right)(dP-i\,dS)=\left(1+\frac{\Lambda^2}{P}\right)dP .
\end{equation}
Collect $dP$ and use $1/Q-1/P=iS/(PQ)$:
\begin{equation}
\frac{dP}{dS}=\frac{P(Q+\Lambda^2)}{S\Lambda^2}.
\end{equation}
At the undamped root $\Lambda^2=-1.381-1.161i$ and $Q+\Lambda^2=0.047-3.024i$. Their quotient is $1.059+1.299i$, and multiplication by $X_0/S_0=0.7664$ gives $dP/dS=0.812+0.996i$.

Damping moves the threshold to the point where $\operatorname{Im}P=a$. Therefore $dS/da=1/\operatorname{Im}(dP/dS)$ and $dX/da=\operatorname{Re}(dP/dS)/\operatorname{Im}(dP/dS)$, or
\begin{equation}
S\simeq1.863+1.004\,a,\qquad X\simeq1.428+0.815\,a .
\label{linear}
\end{equation}
Differences between roots solved at $a=\pm10^{-3}$ give the same slopes. The full solutions show how the limit is approached:
\begin{center}
\begin{tabular}{ccc}
$a$ & $kR$ & $S$\\
0.01 & 1.198 & 1.873\\
0.1 & 1.228 & 1.963\\
0.3 & 1.289 & 2.159\\
1.0 & 1.465 & 2.827
\end{tabular}
\end{center}
The low-damping limit means $a\ll1$, not merely $\alpha\ll1$. Equivalently, $R\ll\sqrt{D/(\alpha\omega)}$.

The opposite limit, $a\gg1$, describes a large contact. The outside ratio then tends to $-ip$, which is large, so a mode with finite $Q$ needs $J_0(q)\to0$. Its lowest solution has $Q\to2.405^2=5.78$. Since $Q=X+i(a-S)$, this means $X\to5.78$ and $S\to a$, that is, $s\to\alpha\omega$. The torque now cancels local damping, and the threshold current grows as the area. The corrections to $q$ fall only as $1/|p|\sim a^{-1/2}$, so this limit is approached slowly.

\section{The method in general}

For given $\omega_0$, $D$, $R$ and $\alpha$:
\begin{enumerate}
\item Compute $W_0=\omega_0R^2/D$. Because $\omega$ is itself unknown, use $a=\alpha(W_0+X)$ inside the equations.
\item For trial $X,S$ form $P=X+ia$, $Q=P-iS$, and $p$ with $\operatorname{Re}p>0$ and $\operatorname{Im}p\ge0$.
\item Solve $\operatorname{Re}G=\operatorname{Im}G=0$ for $G=qJ_1(q)H_0(p)-pH_1(p)J_0(q)$. This product form avoids the poles of the ratios in (\ref{match}).
\item Start from (\ref{linear}) with $a\simeq\alpha(W_0+X_0)$. For large $a$, proceed from smaller radii in steps.
\item Recover $\omega=\omega_0+XD/R^2$, $k=\operatorname{Re}p/R$ and $s=SD/R^2$.
\end{enumerate}

The torque rate must still be turned into a current. A current density $J$ with constant spin efficiency $\eta$ delivers angular momentum $\eta\hbar J/(2e)$ per area and time. A film of thickness $d$ holds $M_sd/\gamma$ per area. Their quotient is $s=\gamma\hbar\eta J/(2eM_sd)$, for the current direction that makes $s$ positive. With $I=\pi R^2J$ and $s=SD/R^2$,
\begin{equation}
I=\frac{2\pi eM_sd\,D}{\gamma\hbar\eta}\,S=\frac{4\pi eAd}{\hbar\eta}\,S .
\end{equation}
The radius cancels, and so do $M_s$ and $\gamma$ once $D$ is inserted. They return only through $a$. This explains the opening observation: while $a$ is small, $S$ stays near 1.86 and the current is nearly independent of area.

\section{A 20 nm contact}

Take $\mu_0M_s=0.8$ T, $\mu_0H=1.4$ T, $A=10$ pJ/m, $\alpha=0.01$, $d=3$ nm, $R=20$ nm, $\eta=0.3$ and $g=2$. Then $D=5.525\times10^{-6}$ m$^2$/s and
\begin{equation}
\frac D{R^2}=\frac{5.525\times10^{-6}}{4\times10^{-16}}\ \mathrm{s^{-1}}=13.81\ \mathrm{ns^{-1}},\qquad
\frac{\omega_0}{2\pi}=16.795\ \mathrm{GHz}.
\end{equation}
Thus $W_0=2\pi\times16.795/13.81=7.64$, and the starting damping is $a\simeq0.01(7.64+1.43)=0.091$. The full solution is $a=0.0914$, $X=1.4995$, $S=1.9540$; the linear law gives $S=1.9546$. The frequency is
\begin{equation}
\frac{\omega}{2\pi}=16.795+\frac{1.4995\times13.81}{2\pi}=20.09\ \mathrm{GHz}.
\end{equation}
From $p=1.225+0.0373i$, the wavelength is $2\pi(20\ \mathrm{nm})/1.225=103$ nm, and the amplitude decays over 536 nm, apart from the geometric spreading of the wave. The current prefactor $4\pi eAd/(\hbar\eta)$ is 1.909 mA, so $I=1.909\times1.954=3.73$ mA. Without damping it would be 3.56 mA, so radiation accounts for most of the threshold.

At this frequency $\sqrt{D/(\alpha\omega)}=66$ nm. An 80 nm contact lies beyond it, and the full solution gives $a=1.24$, $kR=1.52$ and 5.84 mA in the local model. (At this radius the dipolar term of the last section is as large as the exchange rate and raises the current to about 8.0 mA.) The nearly constant current has been lost although $\alpha$ is still 0.01.

\subsection{A calculation without matching}

The same threshold can be found from a large disc of radius $110R$ with $\psi=0$ at its rim. Expand $\psi$ in 380 normalized functions $f_n\propto J_0(\kappa_nr)$ that vanish there. The operator becomes the matrix
\begin{equation}
(W_0+\kappa_n^2)\delta_{nm}+iS\int_0^1f_nf_m\,r\,dr .
\end{equation}
Its eigenvalues divided by $1+i\alpha$ are the complex frequencies in units of $D/R^2$. The largest growth rate crosses zero at $S=1.9526$, with $X=1.4976$. These differ from the matched values by about 0.1\% relative to the latter. No outgoing condition was imposed: damping weakens a wave that travels to the rim and back by about $e^{-8}$.

\section{What the model leaves out}

The parameters are round values in the rough regime of metallic giant-magnetoresistance nanocontacts with a soft ferromagnetic free layer, where radii of tens of nanometres and currents of milliamperes are usual. The model also needs a polarizing layer magnetized along the normal. A layer with a saturation of 1.8 T and no perpendicular anisotropy would be only partly aligned at 1.4 T, and the in-plane part of its spin polarization would tilt the free film by about 0.14 rad at the contact centre and 0.06 rad at its edge, at the computed current. The computed density, $3.0\times10^8$ A/cm$^2$, is high, as such small contacts require. Of the omissions put into the threshold calculation here, nonlocal dipolar interaction matters most. A wave in a film of finite thickness has magnetic charge $-M_s\nabla\cdot\mathbf m$. Solving for its potential and averaging over the thickness gives the field $-M_sF\hat{\mathbf k}(\hat{\mathbf k}\cdot\mathbf m)$, with
\begin{equation}
F=1-\frac{1-e^{-kd}}{kd}.
\end{equation}
It stiffens one of the two in-plane directions, so its circular part adds $\gamma\mu_0M_sF/2$ to the wave frequency. The disc calculation with this term gives 4.3 mA, 21.3 GHz and $kR=1.27$. The current is 16\% above the local result. For $kd\ll1$ one has $F\simeq kd/2$, so the ratio of the added rate to the exchange rate $Dk^2$ is $\gamma\mu_0M_sd/(4Dk)$. Since $k$ is roughly $1.2/R$, this ratio grows with the contact radius. With the full $F$ it is 0.14, 0.28 and 0.55 for radii of 10, 20 and 40 nm, and the threshold currents become about 3.9, 4.3 and 5.4 mA. The sixteenfold larger area then costs 37\% more current, not 15\%: still a weak dependence, but clearly stronger than in the local model. For the 20 nm contact, the elliptical part left out shifts the frequency by only a few hundredths of a gigahertz.

Spreading of the current matters less here. A linear ramp from $R-3$ nm to $R+3$ nm, at fixed total current, raises the threshold to 3.76 mA. Wider spreading in the electrodes is not covered by this number.

The straight uniform state is also an idealization. The current's own field, estimated as that of a long wire, is 37 mT at the contact edge. Compared with the internal 0.6 T, this sets a tilt scale of 0.06 rad; exchange makes the actual tilt smaller. Thermal motion of the contact volume at 300 K, treated as one rigid moment held only by the internal 0.6 T, gives about 0.08 rad; exchange coupling to the surrounding film lowers the contact average to about 0.06 rad. These thermal values hold at zero current; near threshold the torque amplifies the fluctuations. Both are small angles, but real oscillations start from a tilted, noisy state. For a rough resistance of 10 $\Omega$ the contact voltage is 37 mV. If electrons carry all the heat and the electrodes stay at 300 K, the Wiedemann–Franz law puts the hottest point near 323 K.

Field-like torque, angle-dependent efficiency and any damping beyond the chosen $\alpha$ are not sized. The equation is linear, so it fixes where oscillation begins, but neither its amplitude nor the frequency well above threshold. As a design rule, a nearly area-independent threshold holds for a normally magnetized film with given $A$, $d$ and $\eta$ and spin polarization along the normal, when $a\ll1$, the dipolar rate is small beside $Dk^2$, and the contact is still wide compared with the film thickness and the current spreading. The numerical output below lists the main computed values.

\section*{Computed results}
\begin{verbatim}
LOW-DAMPING LIMIT (dimensionless)
kR = 1.19483, X0 = (kR)^2 = 1.42762
S0 = s R^2/D = 1.86286
inside wavenumber q = 1.37379-0.67800j
matched ratio q J1/J0 = 0.46014-1.26203j
matched ratio p H1/H0 = 0.46014-1.26203j
power in = 1.262028, radiated = 1.262028
dP/dS = 0.81157+0.99575j
dS/da = 1.00426, dX/da = 0.81503
same from solved roots: 1.00426, 0.81503
growing modes l=0..5 at 0.98 S0: [0, 0, 0, 0, 0, 0]
growing modes l=0..5 at 1.02 S0: [1, 0, 0, 0, 0, 0]
APPROACH TO THE LIMIT: a, Re(p), S
 0.001 1.1952 1.8639
 0.010 1.1982 1.8729
 0.100 1.2279 1.9626
 0.300 1.2885 2.1587
 1.000 1.4646 2.8273
EXAMPLE INPUTS
mu0 Ms = 0.8 T, mu0 H = 1.4 T, A = 10 pJ/m
alpha = 0.01, eta = 0.3, g = 2
thickness = 3 nm, R = 20 nm
EXAMPLE RESULTS
Ms = 636.6 kA/m, D = 5.5255 mm^2/s
D/R^2 = 13.814 1/ns
omega0/2pi = 16.795 GHz
threshold frequency = 20.092 GHz
a = 0.0914, X = 1.4995, S = 1.9540
linear law for S = 1.9546
Re(p) = kR = 1.2251, Im(p) = 0.0373
wavelength = 102.6 nm
amplitude decay length = 536 nm
torque rate s = 26.99 1/ns
threshold current = 3.731 mA
current density = 2.969e+08 A/cm^2
low-damping current = 3.557 mA
disc calculation: S = 1.9526, X = 1.4976
RADIUS (nm), a, kR, current (mA)
  10 0.0336 1.2062 3.621
  20 0.0914 1.2251 3.731
  40 0.3222 1.2948 4.162
  80 1.2437 1.5173 5.837
NEGLECTED EFFECTS
dipolar: current 4.345 mA, kR = 1.266
dipolar: frequency 21.32 GHz
elliptical part dropped: about 0.023 GHz
edge ramp R-3 to R+3 nm: 3.759 mA
edge ramp: frequency 20.02 GHz
Oersted field at edge = 37.3 mT
Oersted tilt scale = 0.062 rad
thermal tilt at 300 K = 0.069 rad
hottest point for 10 ohm contact = 323 K
\end{verbatim}
